THE ENDLESS BACKWARD PATH IN CHAMBERS' FORMULA: A METAL FILM WITH DIFFUSE SURFACES

QUESTION (20 marks)

A metal film fills 0 < z < d and carries a steady, uniform electric field E along x. There is no magnetic field. The carriers have charge q, an isotropic parabolic band of mass m and a constant relaxation time τ towards the Fermi function f₀. Temperature and chemical potential are uniform. Both surfaces are diffuse: carriers leave them with the distribution f₀. Here f₀(k) means f₀ at the energy ε(k), and f₀′ = df₀/dε.

For constant τ, Chambers' path integral has the closed form

f(k) = ∫₀^∞ (ds/τ) e^(−s/τ) f₀(k − qEs/ħ).   (1)

(a) Find the assumption about surfaces contained in (1). [6]
(b) Drop it and find f to first order in E. [5]
(c) Derive the first correction to the film-averaged conductivity of a degenerate metal. [6]
(d) Evaluate it for a model film with d = 100 nm and an assumed mean free path λ = 40 nm. What thickness keeps the correction below 1 %? [3]

SOLUTION

(a) Where the assumption enters

Follow a trajectory ħ dk/dt = qE, dr/dt = v. With out-scattering rate Γ and in-scattering term G, the Boltzmann equation along it reads df/dt = −Γf + G. Multiplying by the integrating factor and integrating from a starting time t_b gives [2]

f(t) = f(t_b) exp(−∫_{t_b}^t Γ dt′) + ∫_{t_b}^t dt′ G(t′) exp(−∫_{t′}^t Γ dt″).

The relaxation-time model sets Γ = 1/τ and G = f₀/τ. Let t_b be the moment the carrier left a surface, and let a = t − t_b be its flight time since then. With s = t − t′ and the diffuse boundary value f₀, [2]

f(k,z) = ∫₀^a (ds/τ) e^(−s/τ) f₀(k − qEs/ħ) + e^(−a/τ) f₀(k − qEa/ħ).   (2)

Equation (1) is the limit a → ∞, in which the boundary term vanishes because f₀ ≤ 1. The assumption is therefore that the backward path never meets a surface. In the film, E along x leaves v_z unchanged, so the flight time is finite: [2]

a = z/v_z for v_z > 0,   a = (d − z)/|v_z| for v_z < 0.

(b) The distribution without the assumption

To first order in E, using ∂f₀/∂k_x = ħv_x f₀′,

f₀(k − qEs/ħ) = f₀ − qE s v_x f₀′. [1]

Inserted in (2), the terms in s combine to

∫₀^a (ds/τ) s e^(−s/τ) + a e^(−a/τ) = τ(1 − e^(−a/τ)), [2]

so that

f − f₀ = −qEτ v_x f₀′ (1 − e^(−a/τ)).   (3) [1]

Equation (1) gives the same expression without e^(−a/τ). Since (3) is odd in v_x, it adds neither density nor current along z, and the boundary value f₀ is consistent with zero net flux through the surfaces. [1]

(c) The film-averaged conductivity

In the degenerate limit −f₀′ = δ(ε − ε_F), and all contributing carriers have the Fermi speed v_F. Put λ = v_Fτ and u = |v_z|/v_F. The current is the sum of q v_x(f − f₀) over states. Averaging v_x² over the azimuth gives v_F²(1 − u²)/2. Relative to the value σ₀ that follows from (1), [2]

σ(z)/σ₀ = 1 − (3/4) ∫₀¹ du (1 − u²) [e^(−z/(λu)) + e^(−(d−z)/(λu))].

Averaging over z from 0 to d gives σ_film/σ₀ = 1 − Δ with [2]

Δ = (3λ/2d) ∫₀¹ du u(1 − u²) (1 − e^(−d/(λu))).   (4)

For d ≫ λ the exponential drops out and the remaining integral is 1/4. The first correction is

Δ₁ = 3λ/(8d). [1]

Because u ≤ 1, the dropped exponential is at most e^(−d/λ). Hence

Δ₁(1 − e^(−d/λ)) ≤ Δ ≤ Δ₁.   (5) [1]

(d) Size in the model film

The first correction is Δ₁ = 15.0 %. Numerical integration of (4) gives Δ = 14.7 %, which lies between the bounds 13.8 % and 15.0 % of (5). Equation (1) thus overestimates the conductivity of this model film. [2]

By (5), Δ stays below 1 % whenever Δ₁ does, which requires

d > 3λ/(8 × 1 %) = 1500 nm. [1]

The average conceals a larger local effect. At z = 0 the first exponential in σ(z) equals 1 for every u and alone removes half of σ₀. With the second exponential included, the local reduction in the model film is 50.5 %. Increasing d lowers the first correction Δ₁ as 1/d, but the reduction at the surface stays above one half.